# Twofold and fourfold images in a silicon 2×2 coupler

## Problem

A model silicon 2×2 coupler works at a vacuum wavelength $\lambda$ of 1550 nm. Its multimode section has the following data.

- The vertical layer structure is condensed into one effective index $n$, assumed to be 2.8.
- The field vanishes at the side walls $x=0$ and $x=W$, with an effective width $W$ of 6 µm.
- Port A is centred at $x_A$ = 0.9 µm. Port B is its mirror image, centred at $x_B=W-x_A$ = 5.10 µm.
- Each port field is assumed to be one cosine lobe, $\cos[\pi(x-x_{A,B})/w]$, of full width $w$ = 1.1 µm and zero outside it. The output ports have the same positions and lobes as the input ports.

The field in the section is scalar and obeys the paraxial wave equation. Loss and reflection are left out of the model.

(a) Find the positions and phases of the images at $L=3L_\pi/N$, where $L_\pi$ is the beat length of the two lowest modes.

(b) Find the length for $N=2$ and the transfer matrix between the ports.

(c) Find the four images at half that length.

(d) A total power $P$ of 1 mW enters, half in each port. The field in B leads the field in A by $\theta$ = 0.4 rad. Find both output powers of the $N=2$ coupler.

## Solution, in margin comments

### (a) The image formula

> **"The mode phases are quadratic."**

*Which sign, and measured from what?* Take the time factor $e^{+i\omega t}$ and write the field as $\psi(x,z)\,e^{-ikz}$ with $k=2\pi n/\lambda$. A factor $e^{i\delta}$ with $\delta>0$ is then a phase lead. The paraxial equation reads

$$2ik\,\frac{\partial\psi}{\partial z}=\frac{\partial^2\psi}{\partial x^2}.$$

With the walls at $0$ and $W$, its modes are $\sin(m\pi x/W)$, $m=1,2,\dots$ Inserting one of them gives the factor

$$\exp\!\left[\frac{i}{2k}\left(\frac{m\pi}{W}\right)^2 z\right]=\exp\!\left[\frac{i\pi m^2\lambda z}{4nW^2}\right].$$

Modes 1 and 2 drift apart by $\pi$ over the beat length, so $3\pi\lambda L_\pi/(4nW^2)=\pi$ and

$$L_\pi=\frac{4nW^2}{3\lambda}.$$

The factor of mode $m$ is therefore $e^{i\pi m^2z/(3L_\pi)}$. At $z=3L_\pi/N$ it becomes $e^{i\pi m^2/N}$.

> **"Extend the input as an odd periodic function."**

*Why is this allowed, when the guide ends at its walls?* The input $f$ is given on $0<x<W$. Its sine series also has values outside that interval, and these obey $f(-x)=-f(x)$ and $f(x+2W)=f(x)$. The extension is thus the same sine series read on the whole line. It lets a shifted copy of $f$ have a meaning even when the shift carries part of it through a wall.

> **"The output is a sum of $N$ shifted copies."**

*Where do the shifts and phases come from?* Try

$$x_q=\frac{(2q-N)W}{N},\qquad \varphi_q=\frac{q(N-q)\pi}{N},\qquad q=0,\dots,N-1.$$

A shift by $x_q$ multiplies $e^{im\pi x/W}$ by $e^{-im\pi x_q/W}$. The sum of the copies therefore multiplies this exponential by

$$S_m=\sum_{q=0}^{N-1}e^{i\varphi_q}e^{-im\pi x_q/W}
=\sum_{q=0}^{N-1}\exp\!\left\{i\pi\left[q-\frac{q^2}{N}-\frac{2mq}{N}+m\right]\right\}.$$

Set $s=q+m$. The square bracket equals $s-s^2/N+m^2/N$, so that

$$S_m=e^{i\pi m^2/N}\sum_{s=m}^{m+N-1}g(s),\qquad g(s)=e^{i\pi s(N-s)/N}.$$

*The sum still starts at $m$. Does it depend on the mode?* Replacing $s$ by $s+N$ changes the exponent of $g$ by $-2\pi i s$, which leaves $g$ unchanged for integer $s$. Any $N$ successive terms thus have the same sum,

$$G=\sum_{s=0}^{N-1}e^{i\pi s(N-s)/N},\qquad S_m=G\,e^{i\pi m^2/N}.$$

*A sine contains both $+m$ and $-m$. Does the step survive?* It does, because the derivation holds for every integer $m$ and the factor $e^{i\pi m^2/N}$ is the same for $m$ and $-m$. Dividing by $G$ and adding up the modes gives

$$\boxed{\;\psi\!\left(x,\frac{3L_\pi}{N}\right)=\frac1G\sum_{q=0}^{N-1}e^{i\varphi_q}f(x-x_q)\;}$$

> **"Each copy has amplitude $1/\sqrt N$."**

*Why is $|G|=\sqrt N$?* Multiply $G$ by its conjugate and let the two indexes differ by $r$:

$$|G|^2=\sum_{r=0}^{N-1}e^{i\pi(r-r^2/N)}\sum_{s=0}^{N-1}e^{-2\pi i rs/N}.$$

The inner sum is $N$ for $r=0$ and zero for $r=1,\dots,N-1$. Hence $|G|^2=N$. The phase of $G$ is common to all copies and drops out of their relative phases.

> **"There are $N$ images in the guide."**

*Does each copy put one image between the walls?* Not necessarily: one copy can contribute two images and another none. The count comes from pairing the copies.

The extended input has upright lobes at $x_A+2Wj$ and negated, mirrored lobes at $-x_A+2Wj$, with $j$ any integer. Copy $q$ places an upright lobe at

$$r_q=x_A+x_q,\quad\text{reduced by }2W\text{ if it exceeds }W.$$

Its partner is copy $N-q$, or copy 0 itself when $q=0$. Since $x_{N-q}=-x_q$ and $x_0=-W$ is equivalent to $+W$, the partner places a negated, mirrored lobe at $-r_q$, up to a period. Its phase is the same, because $\varphi_{N-q}=\varphi_q$.

One of the two points $r_q$ and $-r_q$ lies in the guide. This gives a rule for each $q$:

- If $r_q>0$, there is an upright image at $r_q$ with factor $e^{i\varphi_q}/G$.
- If $r_q<0$, there is a mirrored image at $-r_q$ with factor $-e^{i\varphi_q}/G$.

The $N$ centres are distinct and off the walls if $x_A$ is not a multiple of $W/N$. If the lobes also do not overlap, each image carries $1/N$ of the power.

### (b) The 2×2 coupler

> **"Take $N=2$."**

*How long is the section?* With units carried through,

$$3L_\pi=\frac{4nW^2}{\lambda}=\frac{4\times 2.8\times(6\ \mu\mathrm m)^2}{1.55\ \mu\mathrm m}.$$

This is 260 µm, and $L_\pi$ is 86.7 µm. The coupler length $L_2=3L_\pi/2$ is **130 µm**.

> **"The two outputs are in quadrature."**

*The copy phases are $0$ and $\pi/2$. Which output leads?* The folding sign has to be included before the question can be answered. Here $G=1+i=\sqrt2\,e^{i\pi/4}$.

- For $q=0$, the shift is $-W$ and $r_0=x_A-W=-x_B$. The image is mirrored, sits at port B and has the factor $-1/G$.
- For $q=1$, the shift is zero and $r_1=x_A$. The image is upright, sits at port A and has the factor $i/G$.

The ratio of the B factor to the A factor is $-1/i=i$. The cross output leads the bar output by $\pi/2$, although copy $q=0$ has the smaller $\varphi_q$. The negation at the wall supplies the missing $\pi$.

Light entering at B follows by reflection about the guide centre. With amplitudes ordered as (A, B),

$$U=\frac{e^{i\pi/4}}{\sqrt2}\begin{pmatrix}1&i\\ i&1\end{pmatrix}.$$

The lobes at A and B do not overlap, and each image coincides with the lobe of its output port. The port powers are therefore the squared magnitudes of these amplitudes, and each input is split into two halves. The matrix satisfies $U^\dagger U=1$, so power is conserved for any pair of inputs.

> **"The cross factor is $i$."**

*What if the time factor is $e^{-i\omega t}$?* All complex amplitudes are then conjugated, and the cross factor becomes $-i$. A lead is written as a negative phase in that convention, so the physical statement is unchanged: the cross output leads by $\pi/2$.

### (c) Four images at half the length

> **"At $L_2/2$ the field has four images."**

*Where are they, and with which phases?* Half of $3L_\pi/2$ is $3L_\pi/4$, so $N=4$ and the length is **65.0 µm**. The sum is

$$G=1+e^{3i\pi/4}-1+e^{3i\pi/4}=2e^{3i\pi/4}.$$

For light entering at A, the rule of part (a) gives the table below. The last column is the phase relative to the image at $x_A$, with the folding sign included.

| $q$ | $x_q$ (µm) | $\varphi_q$ | $r_q$ (µm) | Image centre (µm) | Orientation | Relative phase |
|---|---|---|---|---|---|---|
| 0 | −6 | $0$ | −5.10 | 5.10 | mirrored | $0$ |
| 1 | −3 | $3\pi/4$ | −2.10 | 2.10 | mirrored | $3\pi/4$ |
| 2 | 0 | $\pi$ | 0.9 | 0.9 | upright | $0$ |
| 3 | 3 | $3\pi/4$ | 3.90 | 3.90 | upright | $-\pi/4$ |

*Why do copies 1 and 3 differ by $\pi$ in the last column, with equal $\varphi_q$?* The image listed for $q=1$ is mirrored and carries the extra minus sign. The image for $q=3$ is upright and carries none.

*Does each image hold a quarter of the power?* The smallest distance between neighbouring centres is $W/2-2x_A$ = 1.20 µm, which exceeds the lobe width of 1.1 µm. The lobes are separate, and each holds $1/|G|^2=1/4$ of the input power.

### (d) Both ports lit

> **"The input phase steers the power."**

*In which direction?* Normalise the amplitudes so that their squared magnitudes are powers. The input is $\sqrt{P/2}\,(1,e^{i\theta})$, and the matrix of part (b) gives

$$a_{\rm out}=\frac{\sqrt P\,e^{i\pi/4}}{2}\left(1+ie^{i\theta}\right),\qquad
b_{\rm out}=\frac{\sqrt P\,e^{i\pi/4}}{2}\left(i+e^{i\theta}\right).$$

Squaring the magnitudes yields

$$P_A=\frac P2(1-\sin\theta),\qquad P_B=\frac P2(1+\sin\theta).$$

For a lead of 0.4 rad and a total of 1 mW, the outputs are

- **$P_A$ = 0.305 mW**
- **$P_B$ = 0.695 mW**

Their sum is $P$. A lead of B by $\pi/2$ sends all the power to output B, and a lag by $\pi/2$ sends it all to output A. A phase shifter ahead of one input thus sets the division of power between the two outputs.